# A Peak in G/ω Does Not by Itself Prove Traps: test program

```python
"""
Result under test: an ideal capacitor C in series with a resistance R, read as
a parallel pair Y = G + j*omega*Cm, shows a peak in G/omega of height C/2 at
omega = 1/(R*C), although it contains no traps.
Symbols: omega angular frequency, c_ox oxide capacitance, c_s silicon depletion
capacitance, tau majority-carrier capture time of the traps, D trap density
per area and energy. SI units inside; engineering units in the printout.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

q, kB, eps0 = sc.e, sc.k, sc.epsilon_0
two_pi = 2 * np.pi


def show(label, value, unit):
    print(f"{label}: {value:.4g} {unit}")


def peak(curve, f_low, f_high):
    """Frequency and height of the maximum of curve(omega)."""
    res = minimize_scalar(lambda s: -curve(two_pi * np.exp(s)) * 1e12,
                          bounds=(np.log(f_low), np.log(f_high)),
                          method="bounded", options={"xatol": 1e-9})
    return np.exp(res.x), -res.fun * 1e-12


def count_peaks(curve, f_low, f_high):
    values = np.array([curve(two_pi * f)
                       for f in np.geomspace(f_low, f_high, 1500)])
    return int(np.sum((values[1:-1] > values[:-2])
                      & (values[1:-1] > values[2:])))


def simulate(R, C, omega):
    """Time-domain run of the circuit at 1 V amplitude: Y and heat per cycle."""
    x = omega * R * C
    start = two_pi * 60
    phase = start + two_pi * np.arange(256) / 256
    sol = solve_ivp(lambda t, v: (np.cos(t) - v) / x, (0, phase[-1]), [0.0],
                    t_eval=phase, method="DOP853", rtol=1e-9, atol=1e-11)
    current = (np.cos(phase) - sol.y[0]) / R
    G = 2 * np.mean(current * np.cos(phase))
    B = -2 * np.mean(current * np.sin(phase))
    heat = np.mean(current**2) * R * two_pi / omega
    return G + 1j * B, heat


def z_cap(C, omega):
    return 1 / (1j * omega * C)


def raw_loss(Z, omega):
    return (1 / Z).real / omega


def oxide_corrected(Z, omega, c_ox):
    """Usual extraction of Gp/omega from the measured G and Cm."""
    Y = 1 / Z
    G, Cm = Y.real, Y.imag / omega
    return omega * c_ox**2 * G / (G**2 + omega**2 * (c_ox - Cm)**2)


# Rough typical values of a silicon MOS capacitor
T = 300.0
Vt = kB * T / q
t_ox, area = 10e-9, 0.01e-4
eps_ox, eps_si = 3.9 * eps0, 11.7 * eps0
doping = 1e22
squares, sheet = 20, 25.0
R = squares * sheet
psi = 0.20
c_ox = eps_ox * area / t_ox
width = np.sqrt(2 * eps_si * psi / (q * doping))
c_s = eps_si * area / width
c_dep = c_ox * c_s / (c_ox + c_s)

# Trap-free circuit: time-domain simulation against the derived formulas
for x in (0.3, 1.0, 4.0):
    w = x / (R * c_ox)
    Y, heat = simulate(R, c_ox, w)
    assert np.isclose(Y.real / w, c_ox * x / (1 + x**2), rtol=1e-6)
    assert np.isclose(Y.imag / w, c_ox / (1 + x**2), rtol=1e-6)
    assert np.isclose(heat, np.pi * Y.real / w, rtol=1e-6)
    assert np.isclose((1 / Y).real, R, rtol=1e-6)


def rc_peak(resistance, C):
    return peak(lambda w: raw_loss(resistance + z_cap(C, w), w), 1e3, 1e8)


f_acc, h_acc = rc_peak(R, c_ox)
f_dep, h_dep = rc_peak(R, c_dep)
for f, h, C in ((f_acc, h_acc, c_ox), (f_dep, h_dep, c_dep)):
    assert np.isclose(f, 1 / (two_pi * R * C), rtol=1e-5)
    assert np.isclose(h, C / 2, rtol=1e-8)
assert f_dep < 1e6

# Added resistor and changed area
f_add, h_add = rc_peak(2 * R, c_ox)
assert np.isclose(f_add, f_acc / 2, rtol=1e-5)
assert np.isclose(h_add, h_acc, rtol=1e-8)
f_half, _ = rc_peak(R, c_ox / 2)
f_half_scaled, _ = rc_peak(2 * R, c_ox / 2)
assert np.isclose(f_half, 2 * f_acc, rtol=1e-5)
assert np.isclose(f_half_scaled, f_acc, rtol=1e-5)

# Oxide correction leaves the false peak in depletion. In accumulation it leaves
# none only if the silicon is a perfect conductor, as assumed here; the finite
# capacitance of a real hole layer gives a false peak at low frequency.
f_false, h_false = peak(lambda w: oxide_corrected(
    R + z_cap(c_ox, w) + z_cap(c_s, w), w, c_ox), 1e3, 1e8)
assert np.isclose(f_false, 1 / (two_pi * R * c_s), rtol=1e-5)
assert np.isclose(h_false, c_s / 2, rtol=1e-7)
for f in (1e4, 1e5, 1e6):
    w = two_pi * f
    assert np.isclose(oxide_corrected(R + z_cap(c_ox, w), w, c_ox),
                      1 / (w * R), rtol=1e-6)

# Uniform trap density: integral over levels against the closed form
for y in (0.2, 2.0, 15.0):
    def level(u, y=y):
        f = 1 / (1 + np.exp(u))
        return f * (1 - f) / (1 + 1j * y * f)
    total = (quad(lambda u: level(u).real, -40, 40, limit=200)[0]
             + 1j * quad(lambda u: level(u).imag, -40, 40, limit=200)[0])
    assert np.isclose(total, np.log(1 + 1j * y) / (1j * y), rtol=1e-7)


def single_shape(y):
    return y / (1 + y**2)


def band_shape(y):
    return np.log(1 + y**2) / (2 * y)


def shape_peak(shape):
    res = minimize_scalar(lambda y: -shape(y), bounds=(0.1, 10),
                          method="bounded", options={"xatol": 1e-9})
    return res.x, -res.fun


def half_width_ratio(shape):
    top, height = shape_peak(shape)
    low = brentq(lambda y: shape(y) - height / 2, 1e-3, top)
    high = brentq(lambda y: shape(y) - height / 2, top, 1e3)
    return high / low


y_band, g_band = shape_peak(band_shape)
ratio_single = half_width_ratio(single_shape)
ratio_band = half_width_ratio(band_shape)
assert np.isclose(ratio_single, (2 + np.sqrt(3))**2, rtol=1e-6)
assert ratio_band > ratio_single

# Real traps, rough values
D = 5e14 / q                       # 5e10 per cm2 and eV
sigma, v_th = 1e-20, 1e5
p_surface = doping * np.exp(-psi / Vt)
tau = 1 / (sigma * v_th * p_surface)
c_it = q**2 * D * area


# Single-level trap circuit and its trap-free twin
def trap_ladder(w, scale=1.0):
    inner = scale * (c_s + c_it / (1 + 1j * w * tau))
    return z_cap(scale * c_ox, w) + z_cap(inner, w)


c_low = c_ox * (c_s + c_it) / (c_ox + c_s + c_it)
twin_c = c_low - c_dep
twin_tau = tau * (c_ox + c_s) / (c_ox + c_s + c_it)
twin_R = twin_tau / twin_c
for f in np.geomspace(10, 1e6, 11):
    w = two_pi * f
    twin_Y = 1j * w * c_dep + 1 / (twin_R + z_cap(twin_c, w))
    assert np.isclose(raw_loss(trap_ladder(w), w), twin_Y.real / w, rtol=1e-6)
    assert np.isclose((1 / trap_ladder(w)).imag, twin_Y.imag, rtol=1e-9)
    re_z = tau * c_it / ((c_s + c_it)**2 + (w * tau * c_s)**2)
    assert np.isclose(trap_ladder(w).real, re_z, rtol=1e-6)
f_trap1, h_trap1 = peak(lambda w: raw_loss(trap_ladder(w), w), 10, 1e5)
f_trap2, _ = peak(lambda w: raw_loss(trap_ladder(w, 0.5), w), 10, 1e5)
assert np.isclose(h_trap1, twin_c / 2, rtol=1e-7)
assert np.isclose(f_trap1, f_trap2, rtol=1e-5)


# Device with both series resistance and a uniform trap density
def device(w):
    traps = c_it * np.log(1 + 1j * w * tau) / (1j * w * tau)
    return R + z_cap(c_ox, w) + z_cap(c_s + traps, w)


R_read = (1 / simulate(R, c_ox, two_pi * 1e6)[0]).real


def uncured(w):
    return oxide_corrected(device(w), w, c_ox)


def cured(w):
    return oxide_corrected(device(w) - R_read, w, c_ox)


f_low, h_low = peak(uncured, 300, 5000)
f_high, h_high = peak(uncured, 1e5, 1e7)
f_true, h_true = peak(cured, 100, 1e5)
assert count_peaks(uncured, 100, 5e6) == 2
assert count_peaks(cured, 100, 5e6) == 1
assert np.isclose(f_true, y_band / (two_pi * tau), rtol=1e-3)
assert np.isclose(h_true, g_band * c_it, rtol=1e-4)
w_top = two_pi * 1e6
left_over = oxide_corrected(device(w_top) - 0.99 * R, w_top, c_ox)
cured_top = cured(w_top)
assert left_over > 5 * cured_top
f_wrong, h_wrong = peak(lambda w: oxide_corrected(
    device(w) - 0.99 * R, w, c_ox), 1e6, 1e9)
assert np.isclose(h_wrong, c_s / 2, rtol=0.01)


# Sizes of neglected effects
def silicon_charge(u):
    """Boltzmann majority carriers; u > 0 accumulation, u < 0 depletion."""
    return np.sqrt(2 * eps_si * kB * T * doping * (np.exp(u) - u - 1))


def silicon_capacitance(u, h=1e-4):
    return abs(silicon_charge(u + h) - silicon_charge(u - h)) / (2 * h * Vt)


V_ox = 1.0
u_acc = brentq(lambda u: silicon_charge(u) - c_ox / area * V_ox, 1, 20)
acc_drop = 1 - 1 / (1 + c_ox / area / silicon_capacitance(u_acc))
p_acc = doping * np.exp(u_acc)
N_valence = 2.7e25
debye = np.sqrt(eps_si * kB * T / (q**2 * 1e26))
gate_drop = 1 - 1 / (1 + c_ox / area * debye / eps_si)
dep_error = silicon_capacitance(-psi / Vt) * area / c_s - 1
minority = (1e16 / p_surface)**2
radius = np.sqrt(area / np.pi)
R_sub = 1 / (q * doping * 0.04) / (4 * radius)
R_gate = sheet / 3
c_lead = eps_ox * squares * (20e-6)**2 / 500e-9
mass = 0.5 * sc.m_e
exponent = quad(lambda s: 2 * np.sqrt(2 * mass * q * (3.1 - V_ox * s / t_ox))
                / sc.hbar, 0, t_ox)[0]
G_tunnel = 2 * q**2 / sc.h * area / (0.3e-9)**2 * np.exp(-exponent)
tunnel_ratio = G_tunnel / (two_pi * f_acc) / h_acc
nodes, weights = np.polynomial.hermite_e.hermegauss(60)
weights = weights / weights.sum()
_, g_spread = shape_peak(lambda y: np.sum(
    weights * band_shape(y * np.exp(2 * nodes))))
assert acc_drop < 0.1 and gate_drop < 0.1 and 0 < dep_error < 0.1
assert (R_sub + R_gate) / R < 0.1 and c_lead / c_dep < 0.01
assert tunnel_ratio < 1e-6 and minority < 1e-3 and g_spread < g_band

per_cm2 = 1e-4 / area
show("Temperature", T, "K")
show("Oxide thickness", t_ox * 1e9, "nm")
show("Gate area", area * 1e4, "cm2")
show("Acceptor doping", doping * 1e-6, "cm^-3")
show("Lead squares", squares, "(count)")
show("Lead sheet resistance", sheet, "ohm per square")
show("Series resistance R", R, "ohm")
show("Oxide capacitance", c_ox * 1e12, "pF")
show("Accumulation: RC", R * c_ox * 1e6, "us")
show("Accumulation: peak frequency", f_acc / 1e3, "kHz")
show("Accumulation: peak G/omega", h_acc * 1e12, "pF")
show("Accumulation: false D, single-level rule",
     2 * h_acc * per_cm2 / q, "cm^-2 eV^-1")
show("Peak frequency with R doubled", f_add / 1e3, "kHz")
show("Peak G/omega with R doubled", h_add * 1e12, "pF")
show("Peak frequency, half area, same R", f_half / 1e3, "kHz")
show("Peak frequency, half area, R doubled", f_half_scaled / 1e3, "kHz")
show("Depletion: surface potential", psi, "V")
show("Depletion: width", width * 1e9, "nm")
show("Depletion: silicon capacitance", c_s * 1e12, "pF")
show("Depletion: total capacitance", c_dep * 1e12, "pF")
show("Depletion: raw peak frequency", f_dep / 1e3, "kHz")
show("Depletion: raw peak G/omega", h_dep * 1e12, "pF")
show("Oxide removed: false peak frequency", f_false / 1e3, "kHz")
show("Oxide removed: false peak height", h_false * 1e12, "pF")
show("Oxide removed: false D, single-level rule",
     2 * h_false * per_cm2 / q, "cm^-2 eV^-1")
show("Oxide removed: false D, uniform-density rule",
     h_false / g_band * per_cm2 / q, "cm^-2 eV^-1")
show("Uniform density: omega*tau at peak", y_band, "(ratio)")
show("Uniform density: peak over qD", g_band, "(ratio)")
show("Half-height frequency ratio, R-C or one level", ratio_single, "(ratio)")
show("Half-height frequency ratio, uniform density", ratio_band, "(ratio)")
show("Real traps: D", D * q * 1e-4, "cm^-2 eV^-1")
show("Real traps: capture cross-section", sigma * 1e4, "cm2")
show("Real traps: thermal speed", v_th * 100, "cm/s")
show("Real traps: surface hole density", p_surface * 1e-6, "cm^-3")
show("Real traps: tau", tau * 1e6, "us")
show("Real traps: capacitance qD*area", c_it * 1e12, "pF")
show("Twin circuit: parallel capacitance", c_dep * 1e12, "pF")
show("Twin circuit: branch capacitance", twin_c * 1e12, "pF")
show("Twin circuit: branch resistance", twin_R / 1e6, "Mohm")
print(f"R kept: low peak {f_low/1e3:.3f} kHz, {h_low*1e12:.2f} pF")
print(f"R kept: high peak {f_high/1e3:.1f} kHz, {h_high*1e12:.1f} pF")
print(f"R removed: only peak {f_true/1e3:.3f} kHz, {h_true*1e12:.2f} pF")
show("At 1 MHz, R removed exactly", cured_top * 1e12, "pF")
show("At 1 MHz, R removed 1 % too small", left_over * 1e12, "pF")
print(f"1 % error, no inductance: false peak {f_wrong/1e6:.1f} MHz, {h_wrong*1e12:.1f} pF")
show("Neglected: accumulation layer lowers C by", 100 * acc_drop, "%")
show("Neglected: surface holes over rough Nv", p_acc / N_valence, "(ratio)")
show("Neglected: classical gate Debye length (too short) lowers C by", 100 * gate_drop, "%")
show("Neglected: silicon capacitance with hole tail, above c_s by", 100 * dep_error, "%")
show("Neglected: minority over majority at surface", minority, "(ratio)")
show("Neglected: spreading resistance, very thick substrate", R_sub, "ohm")
show("Neglected: gate resistance if fed along a whole edge", R_gate, "ohm")
show("Neglected: lead capacitance", c_lead * 1e12, "pF")
show("Oxide field in accumulation", V_ox / t_ox * 1e-8, "MV/cm")
show("Field over rough 10 MV/cm breakdown", V_ox / t_ox / 1e9, "(ratio)")
show("Neglected: tunnel loss over false peak", tunnel_ratio, "(ratio)")
show("Neglected: trap peak/qD, 2 kT/q fluctuation", g_spread, "(ratio)")
print("all good")
```

Printed output:

```
Temperature: 300 K
Oxide thickness: 10 nm
Gate area: 0.01 cm2
Acceptor doping: 1e+16 cm^-3
Lead squares: 20 (count)
Lead sheet resistance: 25 ohm per square
Series resistance R: 500 ohm
Oxide capacitance: 3453 pF
Accumulation: RC: 1.727 us
Accumulation: peak frequency: 92.18 kHz
Accumulation: peak G/omega: 1727 pF
Accumulation: false D, single-level rule: 2.155e+12 cm^-2 eV^-1
Peak frequency with R doubled: 46.09 kHz
Peak G/omega with R doubled: 1727 pF
Peak frequency, half area, same R: 184.4 kHz
Peak frequency, half area, R doubled: 92.18 kHz
Depletion: surface potential: 0.2 V
Depletion: width: 160.8 nm
Depletion: silicon capacitance: 644.2 pF
Depletion: total capacitance: 542.9 pF
Depletion: raw peak frequency: 586.3 kHz
Depletion: raw peak G/omega: 271.4 pF
Oxide removed: false peak frequency: 494.1 kHz
Oxide removed: false peak height: 322.1 pF
Oxide removed: false D, single-level rule: 4.021e+11 cm^-2 eV^-1
Oxide removed: false D, uniform-density rule: 4.996e+11 cm^-2 eV^-1
Uniform density: omega*tau at peak: 1.98 (ratio)
Uniform density: peak over qD: 0.4024 (ratio)
Half-height frequency ratio, R-C or one level: 13.93 (ratio)
Half-height frequency ratio, uniform density: 28.66 (ratio)
Real traps: D: 5e+10 cm^-2 eV^-1
Real traps: capture cross-section: 1e-16 cm2
Real traps: thermal speed: 1e+07 cm/s
Real traps: surface hole density: 4.367e+12 cm^-3
Real traps: tau: 229 us
Real traps: capacitance qD*area: 80.11 pF
Twin circuit: parallel capacitance: 542.9 pF
Twin circuit: branch capacitance: 55.81 pF
Twin circuit: branch resistance: 4.025 Mohm
R kept: low peak 1.540 kHz, 34.38 pF
R kept: high peak 493.3 kHz, 322.2 pF
R removed: only peak 1.376 kHz, 32.23 pF
At 1 MHz, R removed exactly: 0.4048 pF
At 1 MHz, R removed 1 % too small: 13.44 pF
1 % error, no inductance: false peak 49.4 MHz, 322.1 pF
Neglected: accumulation layer lowers C by: 4.892 %
Neglected: surface holes over rough Nv: 0.5177 (ratio)
Neglected: classical gate Debye length (too short) lowers C by: 1.344 %
Neglected: silicon capacitance with hole tail, above c_s by: 7.115 %
Neglected: minority over majority at surface: 5.245e-06 (ratio)
Neglected: spreading resistance, very thick substrate: 6.914 ohm
Neglected: gate resistance if fed along a whole edge: 8.333 ohm
Neglected: lead capacitance: 0.5525 pF
Oxide field in accumulation: 1 MV/cm
Field over rough 10 MV/cm breakdown: 0.1 (ratio)
Neglected: tunnel loss over false peak: 1.891e-39 (ratio)
Neglected: trap peak/qD, 2 kT/q fluctuation: 0.237 (ratio)
all good
```
